# When an incommensurate monolayer rotates: the Novaco–McTague condition on shear stiffness: verification in Python

```python
# Result under test: an incommensurate harmonic monolayer on a weak periodic
# substrate gains, per atom, E2 = -1/2 sum_G V_G^2 G.D(G)^-1.G by static distortion.
# In the long-wave limit a rotated layer is favoured if and only if
#     r = mu/(lambda + 2 mu) < z/(1 + z),   z = |tau|/|G|,
# with cos(theta) = (1 + z^2 - w)/(2 z), w = kappa s^2/(2 - kappa s),
# kappa = 1 - r, s = 1 - z^2.
# G: substrate reciprocal vector; tau: layer reciprocal vector; D: layer stiffness
# matrix; lambda, mu: two-dimensional Lame constants; V: Fourier amplitude.
# Internal units: eV and nm. Lattice: bond springs k plus a triangle energy
# g/2 (sum of the three bond extensions)^2, which changes lambda alone.
import numpy as np
import sympy as sy
import scipy.sparse as sps
from scipy.sparse.linalg import spsolve
from scipy.optimize import brentq, minimize_scalar
from scipy.constants import e as charge, k as boltzmann

NM_TO_EV = 1e-18 / charge            # 1 N/m in eV/nm^2
GPA_TO_EV = 1e9 * 1e-27 / charge     # 1 GPa in eV/nm^3
a_sub, a = 0.286, 0.338              # nm, substrate and layer spacings
mu_Nm, lam_Nm = 5.0, 10.0            # N/m
V = 0.010                            # eV
temperature = 300.0                 # K
mu_sub_GPa, nu_sub = 30.0, 0.40      # isotropic stand-in; crystalline gold is strongly anisotropic
shell2_fraction = 0.10              # assumed second-shell amplitude / V

area = np.sqrt(3) * a**2 / 2
a1 = a * np.array([1.0, 0.0])
a2 = a * np.array([0.5, np.sqrt(3) / 2])
bonds = [a1, a2, a2 - a1]
tau = 2 * np.pi / a * np.array([1.0, -1 / np.sqrt(3)])


def rotation(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s], [s, c]])


def springs(lam, mu):
    """Spring constants k and g from Lame constants (same units)."""
    return 4 * mu / np.sqrt(3), (lam - mu) / (3 * np.sqrt(3))


def stiffness(q, k, g):
    """Lattice stiffness matrix at wavevector q."""
    D = np.zeros((2, 2))
    for d in bonds:
        n = d / a
        D += 4 * k * np.sin(q @ d / 2)**2 * np.outer(n, n)
    p1, p2 = np.exp(1j * q @ a1), np.exp(1j * q @ a2)
    b = (a1 * (p1 - 1) + a2 * (p2 - 1) + (a2 - a1) * (p2 - p1)) / a
    return D + 2 * g * np.real(np.outer(b.conj(), b))


def lattice_energy(theta, z, k, g):
    """Second-order energy per atom divided by V^2, six equivalent G."""
    G = rotation(theta) @ tau / z
    return -3 * G @ np.linalg.solve(stiffness(G - tau, k, g), G)


def closed_angle(z, r):
    if r >= z / (1 + z):
        return 0.0
    kappa, s = 1 - r, 1 - z**2
    w = kappa * s**2 / (2 - kappa * s)
    return np.arccos((1 + z**2 - w) / (2 * z))


def closed_depths(z, r):
    """Dimensionless depths F: aligned, and at the rotated optimum."""
    s = 1 - z**2
    return r / (1 - z)**2, 1 / ((1 - r) * s**2) - 1 / s


def find_optimum(energy):
    """Lowest-energy angle between 0 and 30 degrees."""
    grid = np.radians(np.linspace(0, 30, 601))
    i = int(np.argmin([energy(t) for t in grid]))
    if i == 0:
        return 0.0
    hi = grid[min(i + 1, len(grid) - 1)]
    return minimize_scalar(energy, bounds=(grid[i - 1], hi), method="bounded",
                           options={"xatol": 1e-9}).x


mu, lam = mu_Nm * NM_TO_EV, lam_Nm * NM_TO_EV
k, g = springs(lam, mu)
z = a_sub / a
r = mu / (lam + 2 * mu)

# Test: long-wave lattice stiffness against the Lame constants.
for direction in (0.1, 0.7, 1.3):
    q = 0.01 / a * np.array([np.cos(direction), np.sin(direction)])
    modes = np.linalg.eigvalsh(stiffness(q, k, g))
    expected = area * (q @ q) * np.array([mu, lam + 2 * mu])
    assert np.allclose(modes, expected, rtol=1e-4)

# Test: optimum angle and depth, lattice search against closed formulas.
small_tests = []
for z_test in (0.995, 1.005):
    for r_test in (0.10, 0.25, 1 / 3):
        g_test = k * (1 / r_test - 3) / 12
        m = abs(1 - z_test)
        fun = lambda t: lattice_energy(t, z_test, k, g_test)
        found = minimize_scalar(fun, bounds=(0, 3 * m), method="bounded",
                                options={"xatol": 1e-10}).x
        formula = closed_angle(z_test, r_test)
        assert abs(found / formula - 1) < 5e-3
        assert abs(found / (m * np.sqrt(1 - 2 * r_test)) - 1) < 0.03
        F0, Fs = closed_depths(z_test, r_test)
        ratio = fun(found) / fun(0.0)
        assert abs(ratio / (Fs / F0) - 1) < 5e-3
        assert abs(ratio * 4 * r_test * (1 - r_test) - 1) < 0.03
        small_tests.append((z_test, r_test, found, formula, ratio))

# Test: threshold from the sign of the lattice energy change on slight rotation.
z_thr = 0.998


def tilt_change(r_try):
    g_try = k * (1 / r_try - 3) / 12
    tilt = 0.005 * (1 - z_thr)
    return (lattice_energy(tilt, z_thr, k, g_try)
            / lattice_energy(0.0, z_thr, k, g_try) - 1)


r_threshold = brentq(tilt_change, 0.4, 0.6)
assert abs(r_threshold - z_thr / (1 + z_thr)) < 1.5e-4

# Real-space periodic cell: translations 77 a1 and 22 a1 + 11 a2.
n1, n2, shift = 77, 11, 22
I, J = np.repeat(np.arange(n1), n2), np.tile(np.arange(n2), n1)
N = n1 * n2


def site(i, j):
    wraps = j // n2
    return ((i - shift * wraps) % n1) * n2 + (j - n2 * wraps)


positions = I[:, None] * a1 + J[:, None] * a2
here = site(I, J)
rows, cols, vals = [], [], []
for b, (di, dj) in enumerate([(1, 0), (0, 1), (-1, 1)]):
    there = site(I + di, J + dj)
    for c in range(2):
        for atom, sign in ((there, 1.0), (here, -1.0)):
            rows.append(3 * here + b)
            cols.append(2 * atom + c)
            vals.append(np.full(N, sign * bonds[b][c] / a))
extension = sps.csr_matrix((np.concatenate(vals),
                            (np.concatenate(rows), np.concatenate(cols))),
                           shape=(3 * N, 2 * N))
right, upper = site(I + 1, J), site(I, J + 1)
tri_bonds = [(here, 3 * here), (here, 3 * here + 1), (here, 3 * right + 2),
             (N + here, 3 * upper), (N + here, 3 * right + 1),
             (N + here, 3 * right + 2)]
select = sps.csr_matrix((np.ones(6 * N),
                         (np.concatenate([t[0] for t in tri_bonds]),
                          np.concatenate([t[1] for t in tri_bonds]))),
                        shape=(2 * N, 3 * N))
triangle = select @ extension
K = (k * extension.T @ extension + g * triangle.T @ triangle).tocsc()


def relaxed(G, amplitude):
    """Minimise the full nonlinear energy; return energy/atom and largest |u|."""
    Gs = np.array([rotation(n * np.pi / 3) @ G for n in range(3)])
    u = np.zeros(2 * N)
    for _ in range(40):
        phase = (positions + u.reshape(N, 2)) @ Gs.T
        grad = K @ u - 2 * amplitude * (np.sin(phase) @ Gs).ravel()
        blocks = -2 * amplitude * np.einsum("ng,ga,gb->nab",
                                            np.cos(phase), Gs, Gs)
        curvature = sps.bsr_matrix((blocks, np.arange(N), np.arange(N + 1)),
                                   shape=(2 * N, 2 * N))
        H = (K + curvature + 1e-6 * k * sps.identity(2 * N)).tocsc()
        step = spsolve(H, -grad)
        u = u + step
        if np.max(np.abs(step)) < 1e-11:
            break
    else:
        raise AssertionError("relaxation did not converge")
    phase = (positions + u.reshape(N, 2)) @ Gs.T
    energy = (0.5 * u @ (K @ u) + 2 * amplitude * np.cos(phase).sum()) / N
    return energy, np.max(np.linalg.norm(u.reshape(N, 2), axis=1))


G_aligned = tau * 13 / 11
G_rotated = (85 * tau + 11 * rotation(np.pi / 3) @ tau) / 77
theta_cell = np.arccos(G_rotated @ tau
                       / np.linalg.norm(G_rotated) / np.linalg.norm(tau))
assert abs(np.linalg.norm(G_rotated) / np.linalg.norm(G_aligned) - 1) < 1e-12
assert abs(z - 11 / 13) < 1e-12
for G in (G_aligned, G_rotated):
    for n in range(3):
        Gn = rotation(n * np.pi / 3) @ G
        for period in (n1 * a1, shift * a1 + n2 * a2):
            assert abs(np.exp(1j * Gn @ period) - 1) < 1e-9

# Test: weak-potential real-space minimum against the second-order formula.
weak = 1e-4
weak_results, full_results = [], []
for G, angle in ((G_aligned, 0.0), (G_rotated, theta_cell)):
    numeric = (relaxed(G, weak)[0] + relaxed(G, -weak)[0]) / (2 * weak**2)
    formula = lattice_energy(angle, z, k, g)
    assert abs(numeric / formula - 1) < 1e-5
    weak_results.append((numeric, formula))
    full_results.append(relaxed(G, V))
assert full_results[1][0] < full_results[0][0]

# Worked example, film alone.
film = lambda t: V**2 * lattice_energy(t, z, k, g)
theta_cont = closed_angle(z, r)
F0, Fs = closed_depths(z, r)
scale = 3 * V**2 / (area * mu)
theta_lat = find_optimum(film)
assert theta_lat > 0 and film(theta_lat) < film(0.0)
gain = film(0.0) - film(theta_lat)
G_opt = rotation(theta_lat) @ tau / z
q_opt = np.linalg.norm(G_opt - tau)
q_zero = np.linalg.norm(tau / z - tau)

# Comparison film: same longitudinal stiffness, stiff in shear.
mu_stiff_Nm = 14.0
lam_stiff_Nm = lam_Nm + 2 * mu_Nm - 2 * mu_stiff_Nm
k_st, g_st = springs(lam_stiff_Nm * NM_TO_EV, mu_stiff_Nm * NM_TO_EV)
r_stiff = mu_stiff_Nm / (lam_stiff_Nm + 2 * mu_stiff_Nm)
theta_stiff = find_optimum(lambda t: V**2 * lattice_energy(t, z, k_st, g_st))
assert r_stiff > z / (1 + z) and theta_stiff == 0.0

# Thermal smearing from the vibrations of the periodic cell (classical).
eigen = np.linalg.eigvalsh(K.toarray())
assert abs(eigen[1]) < 1e-8 * k and eigen[2] > 1e-5 * k
kT = boltzmann * temperature / charge
u2 = kT * np.sum(1 / eigen[2:]) / (2 * N)
thermal_factor = np.exp(-(G_opt @ G_opt) * u2)

# Test: tangential compliance of an elastic half-space (q = shear modulus = 1).
x, depth, nu = sy.symbols("x depth nu")
A0, A1, B0, B1 = sy.symbols("A0 A1 B0 B1")
ux = (A0 + A1 * depth) * sy.exp(-depth) * sy.cos(x)
uz = (B0 + B1 * depth) * sy.exp(-depth) * sy.sin(x)
div = sy.diff(ux, x) + sy.diff(uz, depth)
conditions = []
for field, var, wave in ((ux, x, sy.cos(x)), (uz, depth, sy.sin(x))):
    balance = ((1 - 2 * nu) * (sy.diff(field, x, 2) + sy.diff(field, depth, 2))
               + sy.diff(div, var))
    reduced = sy.expand(sy.simplify(balance / (sy.exp(-depth) * wave)))
    conditions += [reduced.coeff(depth, 0), reduced.coeff(depth, 1)]
shear = (sy.diff(ux, depth) + sy.diff(uz, x)).subs(depth, 0)
normal = ((1 - nu) * sy.diff(uz, depth) + nu * sy.diff(ux, x)).subs(depth, 0)
conditions += [sy.simplify(shear / sy.cos(x)) + 1, sy.simplify(normal / sy.sin(x))]
solution = sy.solve(conditions, [A0, A1, B0, B1], dict=True)[0]
assert sy.simplify(solution[A0] - (1 - nu)) == 0


def substrate_energy(theta):
    """Long-wave second-order relaxation energy of an isotropic elastic half-space."""
    G = rotation(theta) @ tau / z
    q = G - tau
    q_len = np.linalg.norm(q)
    along2 = (G @ q / q_len)**2
    across2 = G @ G - along2
    return (-3 * V**2 * ((1 - nu_sub) * along2 + across2)
            / (area * mu_sub_GPa * GPA_TO_EV * q_len))


both = lambda t: film(t) + substrate_energy(t)
theta_both = find_optimum(both)


def second_shell(theta):
    tau2 = tau + rotation(np.pi / 3) @ tau
    G2 = rotation(theta) @ tau2 / z
    return (-3 * (shell2_fraction * V)**2
            * G2 @ np.linalg.solve(stiffness(G2 - tau2, k, g), G2))


deg, meV = np.degrees, 1e3
print(f"Spacings: substrate {a_sub:.3f} nm, layer {a:.3f} nm; z = {z:.5f}")
print(f"Lame constants: mu = {mu_Nm:.1f} N/m, lambda = {lam_Nm:.1f} N/m")
print(f"Amplitude V = {V*meV:.1f} meV; top minus hollow = {9*V*meV:.1f} meV")
print(f"Bridge minus hollow = {V*meV:.1f} meV")
print(f"Area per atom = {area:.5f} nm^2; |G| = {np.linalg.norm(G_opt):.3f} nm^-1")
print(f"Stiffness ratio r = {r:.4f}; threshold z/(1+z) = {z/(1+z):.4f}")
print(f"Springs: k = {k/NM_TO_EV:.3f} N/m, g = {g/NM_TO_EV:.3f} N/m")
print(f"Continuum: s = {1-z*z:.5f}, w* = {1+z*z-2*z*np.cos(theta_cont):.5f}")
print(f"Continuum: F(0) = {F0:.4f}, F* = {Fs:.4f}, ratio = {Fs/F0:.4f}")
print(f"Energy scale 3V^2/(A mu) = {scale*meV:.5f} meV")
print(f"Continuum optimum angle = {deg(theta_cont):.3f} deg")
print(f"Small-misfit estimate of angle = {deg((1-z)*np.sqrt(1-2*r)):.3f} deg")
print(f"Continuum energy: aligned {-scale*F0*meV:.4f}, "
      f"rotated {-scale*Fs*meV:.4f} meV/atom")
print(f"Lattice optimum angle = {deg(theta_lat):.3f} deg")
print(f"Lattice energy: aligned {film(0)*meV:.4f}, "
      f"rotated {film(theta_lat)*meV:.4f} meV/atom")
print(f"Lattice rotation gain = {gain*meV:.4f} meV/atom")
print(f"Moire wavevector: aligned {q_zero:.3f}, rotated {q_opt:.3f} nm^-1")
print(f"Moire period: aligned {4*np.pi/np.sqrt(3)/q_zero:.3f}, "
      f"rotated {4*np.pi/np.sqrt(3)/q_opt:.3f} nm")
for t in (0, 2, 4, 6, 8, 10):
    print(f"Lattice energy at {t:2d} deg = {film(np.radians(t))*meV:.4f} meV/atom")
print(f"Stiff film: mu = {mu_stiff_Nm:.1f}, lambda = {lam_stiff_Nm:.1f} N/m, "
      f"r = {r_stiff:.3f}, optimum = {deg(theta_stiff):.3f} deg")
for zt, rt, found, formula, ratio in small_tests[:3]:
    print(f"Test z={zt:.3f}, r={rt:.4f}: lattice {deg(found):.4f}, "
          f"formula {deg(formula):.4f} deg, depth ratio {ratio:.4f}")
print(f"Threshold test z={z_thr:.3f}: lattice {r_threshold:.5f}, "
      f"formula {z_thr/(1+z_thr):.5f}")
print(f"Periodic cell: {N} atoms, rotated case {deg(theta_cell):.3f} deg")
for name, pair, full, angle in zip(("aligned", "rotated"), weak_results,
                                  full_results, (0.0, theta_cell)):
    print(f"Cell {name}: E/V^2 minimised {pair[0]:.5f}, formula {pair[1]:.5f} 1/eV")
    print(f"Cell {name}, full V: {full[0]*meV:.4f}, second order "
          f"{film(angle)*meV:.4f} meV/atom; max |u| = {full[1]:.5f} nm")
print(f"Thermal energy at {temperature:.0f} K = {kT*meV:.3f} meV; "
      f"atoms for gain = kT: {kT/gain:.0f}")
print(f"Thermal rms displacement per axis in this periodic cell (grows with cell size) = {np.sqrt(u2):.5f} nm; "
      f"factor on V^2 of the averaged potential, not on the energy = {thermal_factor:.3f}")
print(f"Second shell at {shell2_fraction:.2f} V adds to gain: "
      f"{(second_shell(0)-second_shell(theta_lat))*meV:.5f} meV/atom")
print(f"Isotropic half-space: shear modulus {mu_sub_GPa:.0f} GPa, Poisson {nu_sub:.2f}")
print(f"Isotropic half-space relaxation energy: aligned {substrate_energy(0)*meV:.4f}, "
      f"at film optimum {substrate_energy(theta_lat)*meV:.4f} meV/atom")
print(f"Film plus isotropic half-space: optimum {deg(theta_both):.3f} deg, "
      f"gain {(both(0)-both(theta_both))*meV:.4f} meV/atom")
print("OK")
```

It prints:

```
Spacings: substrate 0.286 nm, layer 0.338 nm; z = 0.84615
Lame constants: mu = 5.0 N/m, lambda = 10.0 N/m
Amplitude V = 10.0 meV; top minus hollow = 90.0 meV
Bridge minus hollow = 10.0 meV
Area per atom = 0.09894 nm^2; |G| = 25.368 nm^-1
Stiffness ratio r = 0.2500; threshold z/(1+z) = 0.4583
Springs: k = 11.547 N/m, g = 0.962 N/m
Continuum: s = 0.28402, w* = 0.03386
Continuum: F(0) = 10.5625, F* = 13.0075, ratio = 1.2315
Energy scale 3V^2/(A mu) = 0.09716 meV
Continuum optimum angle = 6.290 deg
Small-misfit estimate of angle = 6.233 deg
Continuum energy: aligned -1.0263, rotated -1.2638 meV/atom
Lattice optimum angle = 8.517 deg
Lattice energy: aligned -1.1456, rotated -1.4657 meV/atom
Lattice rotation gain = 0.3202 meV/atom
Moire wavevector: aligned 3.903, rotated 5.219 nm^-1
Moire period: aligned 1.859, rotated 1.390 nm
Lattice energy at  0 deg = -1.1456 meV/atom
Lattice energy at  2 deg = -1.2035 meV/atom
Lattice energy at  4 deg = -1.3195 meV/atom
Lattice energy at  6 deg = -1.4169 meV/atom
Lattice energy at  8 deg = -1.4636 meV/atom
Lattice energy at 10 deg = -1.4474 meV/atom
Stiff film: mu = 14.0, lambda = -8.0 N/m, r = 0.700, optimum = 0.000 deg
Test z=0.995, r=0.1000: lattice 0.2568, formula 0.2567 deg, depth ratio 2.7662
Test z=0.995, r=0.2500: lattice 0.2027, formula 0.2027 deg, depth ratio 1.3300
Test z=0.995, r=0.3333: lattice 0.1653, formula 0.1653 deg, depth ratio 1.1231
Threshold test z=0.998: lattice 0.49949, formula 0.49950
Periodic cell: 847 atoms, rotated case 6.009 deg
Cell aligned: E/V^2 minimised -11.45568, formula -11.45568 1/eV
Cell aligned, full V: -1.1221, second order -1.1456 meV/atom; max |u| = 0.00519 nm
Cell rotated: E/V^2 minimised -14.17191, formula -14.17192 1/eV
Cell rotated, full V: -1.4227, second order -1.4172 meV/atom; max |u| = 0.00814 nm
Thermal energy at 300 K = 25.852 meV; atoms for gain = kT: 81
Thermal rms displacement per axis in this periodic cell (grows with cell size) = 0.01716 nm; factor on V^2 of the averaged potential, not on the energy = 0.827
Second shell at 0.10 V adds to gain: 0.00050 meV/atom
Isotropic half-space: shear modulus 30 GPa, Poisson 0.40
Isotropic half-space relaxation energy: aligned -1.6021, at film optimum -1.4943 meV/atom
Film plus isotropic half-space: optimum 6.705 deg, gain 0.2476 meV/atom
OK
```
